# The transmission prefactor of a thick oxide barrier with unequal masses

## Problem

The probability of tunnelling through a thick rectangular barrier contains the exponential $e^{-2\kappa d}$. This exercise finds the factor that multiplies it, for an oxide between two electrodes.

An electron moves along $x$, at normal incidence, towards an oxide layer occupying $0<x<d$. The potential is zero in both electrodes and $V_0$ in the oxide, and the energy satisfies $0<E<V_0$. The effective mass is $m_e$ in both electrodes and $m_{ox}$ in the oxide. With $\hbar=1$ and masses in units of the free-electron mass (Hartree atomic units), the wave function obeys

$$-\frac12\frac{d}{dx}\left(\frac{1}{m(x)}\frac{d\psi}{dx}\right)+V(x)\psi=E\psi .$$

Define

$$k=\sqrt{2m_eE},\quad \kappa=\sqrt{2m_{ox}(V_0-E)},\quad a=\frac{k}{m_e},\quad b=\frac{\kappa}{m_{ox}},\quad q=e^{-2\kappa d}.$$

1. Find the transmission probability $T$ for any thickness.
2. For a thick barrier, $\kappa d\gg1$, write $T\simeq Cq$. Find $C$, its largest value and the condition for reaching it. What changes at finite thickness?
3. Explain physically how $C$ can exceed one.
4. At which energy is the condition met? Does $T$ itself have a maximum there?
5. Evaluate the result for an aluminium/SiO$_2$/aluminium-like capacitor with the rough values $m_e=1$, $m_{ox}=0.4$, $d=2$ nm, an electron at the Fermi level 12 eV above the band bottom, and an oxide barrier 3.2 eV above the Fermi level. Compare with a silicon-like electrode, and judge what the model leaves out.

## Solution

### 1. Transmission at any thickness

**Interface conditions.** A jump in $\psi$ would put a delta function in $\psi'$ and a still more singular term in the equation, with nothing to balance it. So $\psi$ is continuous. Integrating the equation over a small interval of half-width $\epsilon$ about an interface at $x_0$ gives

$$-\frac12\left[\frac{\psi'}{m}\right]_{x_0-\epsilon}^{x_0+\epsilon}+\int_{x_0-\epsilon}^{x_0+\epsilon}(V-E)\psi\,dx=0 .$$

The integrand is finite, so the integral vanishes as $\epsilon\to0$, and $\psi'/m$ is continuous as well. The slope $\psi'$ therefore jumps wherever the mass does. This is why the ratios $a$ and $b$, rather than $k$ and $\kappa$, govern the matching.

**Wave functions.** In the electrodes take

$$\psi=e^{ikx}+re^{-ikx}\quad(x<0),\qquad \psi=t\,e^{ik(x-d)}\quad(x>d).$$

At $x=d$ the transmitted wave has $\psi=t$ and $\psi'/m_e=iat$. The oxide solution with these values is

$$\psi=t\left[\cosh\kappa(x-d)+\frac{ia}{b}\sinh\kappa(x-d)\right].$$

Indeed $\psi(d)=t$, and $\psi'(d)/m_{ox}=t\,(ia/b)(\kappa/m_{ox})=iat$.

**Matching at $x=0$.** Write $c=\cosh\kappa d$ and $s=\sinh\kappa d$. The oxide solution gives

$$\psi(0)=t\left(c-\frac{ia}{b}s\right),\qquad \frac{\psi'(0)}{m_{ox}}=t\,(-bs+iac).$$

The electrode solution gives $1+r$ and $ia(1-r)$ for the same two quantities. Dividing the second condition by $ia$, and using $-b/(ia)=ib/a$, we have

$$1+r=t\left(c-\frac{ia}{b}s\right),\qquad 1-r=t\left(c+\frac{ib}{a}s\right).$$

Adding the two removes $r$:

$$2=t\left[2c+i\left(\frac ba-\frac ab\right)s\right].$$

The electrodes are identical, so the incident and transmitted waves have the same velocity and $T=|t|^2$. Dividing by $2t$, taking the squared modulus and using $c^2=1+s^2$,

$$\frac1T=c^2+\frac14\left(\frac ba-\frac ab\right)^2s^2
=1+s^2\left[1+\frac14\left(\frac ba-\frac ab\right)^2\right].$$

Since $4+(b/a-a/b)^2=(b/a+a/b)^2=(a^2+b^2)^2/(a^2b^2)$,

$$\boxed{\frac1T=1+\frac{(a^2+b^2)^2}{4a^2b^2}\sinh^2\kappa d }$$

### 2. The prefactor and its maximum

Express the hyperbolic sine through $q$:

$$\sinh^2\kappa d=\frac{(e^{\kappa d}-e^{-\kappa d})^2}{4}=\frac{e^{2\kappa d}(1-q)^2}{4}=\frac{(1-q)^2}{4q}.$$

With the definition

$$C=\frac{16a^2b^2}{(a^2+b^2)^2},$$

the coefficient of $\sinh^2\kappa d$ is $4/C$. Hence

$$\frac1T=1+\frac{(1-q)^2}{Cq},\qquad T=\frac{Cq}{(1-q)^2+Cq}.$$

For a thick barrier $q\ll1$, the denominator tends to one, and $T\simeq Cq$. So $C$ is the required prefactor.

**Largest value.** Subtract $C$ from four:

$$4-C=\frac{4\left[(a^2+b^2)^2-4a^2b^2\right]}{(a^2+b^2)^2}=\frac{4(a^2-b^2)^2}{(a^2+b^2)^2}\ge0 .$$

Equality requires $a^2=b^2$, and both quantities are positive. Therefore

$$\boxed{C\le4,\quad\text{with equality only for}\quad \frac{k}{m_e}=\frac{\kappa}{m_{ox}} }$$

**Finite thickness.** The complete prefactor is

$$P=\frac Tq=\frac{C}{(1-q)^2+Cq}=\frac{C}{1-(2-C)q+q^2}.$$

Because $0<C\le4$, the denominator lies between $(1-q)^2$ and $(1+q)^2$. The relative error of the thick limit is thus at most about $2q$ when $q$ is small, however badly $a$ and $b$ are mismatched.

Now hold $\kappa$, $b$ and $d$ fixed and vary the electrode velocity $a$. Then $q$ is fixed, and

$$\frac{dP}{dC}=\frac{(1-q)^2+Cq-Cq}{[(1-q)^2+Cq]^2}=\frac{(1-q)^2}{[(1-q)^2+Cq]^2}>0 .$$

The largest $P$ therefore belongs to the largest $C$, again at $a=b$:

$$P_{\max}=\frac{4}{(1-q)^2+4q}=\frac{4}{(1+q)^2}<4 .$$

Four is the thick-barrier value, approached from below. In the opposite limit, $d\to0$ and $q\to1$, $P$ tends to one, as it must when there is no barrier left.

A numerical case shows the difference. The Schrödinger equation was solved on a lattice into which no interface condition had been put, for a barrier of 0.1 nm, 3.2 eV above the electron energy, with $m_{ox}=0.4$ and $m_e=1$. This thickness tests the algebra; it does not represent a real oxide. Here $q=0.3137$. As the electrode velocity was varied, the prefactor peaked at $a/b=1.0000$ with height 2.3177, equal to $4/(1.3137)^2$.

### 3. Why the prefactor can exceed one

For a thick barrier the two faces can be treated separately.

**Entrance.** Near $x=0$ the oxide wave is $Ae^{-\kappa x}$; the growing part that returns from the far face is negligible there. Matching gives $1+r=A$ and $ia(1-r)=-bA$, so that $1-r=i(b/a)A$. Adding,

$$2=A\left(1+\frac{ib}{a}\right),\qquad |A|^2=\frac{4a^2}{a^2+b^2}.$$

This is the density at the entrance face per unit incident density.

**Exit.** Near $x=d$ the oxide wave is $De^{-\kappa(x-d)}+Ge^{\kappa(x-d)}$. Matching gives $D+G=t$ and $b(G-D)=iat$, so that $D-G=-i(a/b)t$. Adding,

$$2D=t\left(1-\frac{ia}{b}\right),\qquad \left|\frac tD\right|^2=\frac{4b^2}{a^2+b^2}.$$

Between the faces the decaying wave loses amplitude by $e^{-\kappa d}$, so $|D|^2=|A|^2q$. Hence

$$T\simeq\frac{4a^2}{a^2+b^2}\;q\;\frac{4b^2}{a^2+b^2}=Cq .$$

The incident and reflected waves interfere at the entrance, and the density there can approach four times the incident density when $a\gg b$. A fast electrode ($a\gg b$) favours entry but spoils the exit; a slow one does the reverse. The two factors always add up to four:

$$\frac{4a^2}{a^2+b^2}+\frac{4b^2}{a^2+b^2}=4 .$$

Two positive numbers with a fixed sum have their largest product when they are equal, here $2\times2=4$. Flux conservation is not violated, because $q$ is the decay of a density and not itself a transmission probability. The full formula in part 2 gives $T\le1$ for every $q$ and $C$.

The same argument covers different electrodes, with velocities $a_L$ and $a_R$. The flux ratio now brings in a factor $a_R/a_L$:

$$C_{LR}=\frac{a_R}{a_L}\,\frac{4a_L^2}{a_L^2+b^2}\,\frac{4b^2}{a_R^2+b^2}=\frac{4a_Lb}{a_L^2+b^2}\,\frac{4a_Rb}{a_R^2+b^2}.$$

Since $2ab\le a^2+b^2$, each factor is at most two. The thick-barrier maximum is still four, and it now requires $a_L=a_R=b$.

### 4. The matched energy

From the definitions, $a^2=2E/m_e$ and $b^2=2(V_0-E)/m_{ox}$. Their ratio is

$$\rho=\frac{a^2}{b^2}=\frac{m_{ox}E}{m_e(V_0-E)},\qquad C=\frac{16\rho}{(1+\rho)^2}.$$

As $E$ runs from $0$ to $V_0$, $\rho$ rises steadily from zero to infinity, so it passes through one once. Setting $m_{ox}E=m_e(V_0-E)$ gives

$$E^*=\frac{m_e}{m_e+m_{ox}}V_0 .$$

Equal masses put the peak at $V_0/2$. For unequal masses the condition $k=\kappa$ is a different one: it means $m_eE=m_{ox}(V_0-E)$, or $E=m_{ox}V_0/(m_e+m_{ox})$.

At $E^*$ the prefactor is stationary but the exponential is not. From $\kappa^2=2m_{ox}(V_0-E)$ follows $d\kappa/dE=-m_{ox}/\kappa$, so in the thick limit

$$\left.\frac{d\ln T}{dE}\right|_{E^*}=-2d\,\frac{d\kappa}{dE}=\frac{2m_{ox}d}{\kappa}>0 .$$

Thus $T$ has no maximum at $E^*$. The thick formula must also be given up close to $E=V_0$, where $\kappa d$ is no longer large.

### 5. Numbers for an oxide capacitor

**Fermi level.** Here $E=12$ eV, $V_0-E=3.2$ eV and $V_0=15.2$ eV. Then

$$\rho=\frac{0.4\times12}{1\times3.2}=1.5,\qquad C=\frac{16\times1.5}{(2.5)^2}=3.84 .$$

The entry and exit factors are $4\times1.5/2.5=2.4$ and $4/2.5=1.6$. The decay constant is $\kappa=5.796$ nm$^{-1}$, so $2\kappa d=23.185$ and $q=8.53\times10^{-11}$. The transmission is

$$T=3.84\times8.53\times10^{-11}=3.28\times10^{-10}.$$

With so small a $q$, the finite-thickness correction to the prefactor is immaterial.

**Matched energy.** $E^*=15.2/1.4=10.86$ eV, which is 1.14 eV below the Fermi level. The lattice solution has its prefactor peak at the same energy, with height 4.000. There $T=7.4\times10^{-12}$, about 44 times smaller than at the Fermi level: between the two energies the prefactor falls by 4%, while the exponential rises far more. At 4.34 eV, where $k=\kappa$, the prefactor is only 1.90.

**Silicon-like electrode.** Take an electron 0.1 eV above the band edge, with mass 0.92 and the barrier top 3.0 eV above it; these are rough values for the heavy-mass valleys of silicon. Then

$$\rho=\frac{0.4\times0.1}{0.92\times3.0}=0.0145,\qquad C=\frac{16\times0.0145}{(1.0145)^2}=0.225 .$$

This is about 18 times below the maximum. The slow electron has almost a node at the entrance face. The matched energy would lie near $3.1\times0.92/1.32\approx2.2$ eV above the band edge, too far up for a parabolic silicon band to be trusted.

**Comparison with real devices.** The metal values are rough, and a silicon transistor has a different structure: silicon lies on one side of its gate insulator, which may also contain a high-permittivity layer. The symmetric flat barrier is therefore a reference case. Its neglected effects were computed one at a time at the metal's Fermi level, with the other parameters held fixed:

- **Bias.** One volt across the oxide raises $T$ by a factor 6.4. The prefactor, now defined as $T\exp(2\int_0^d\kappa\,dx)$, is 3.59. The field is 5 MV/cm, half of a rough breakdown field of 10 MV/cm.
- **Image force.** With the relative permittivity set to 2.15, a chosen input close to the optical value for the oxide, the attraction to the two metal plates lowers the barrier by 0.23 eV at mid-oxide and by more near the faces. The classical image potential diverges at the faces and must be cut off there, and the result depends on how: $T$ rises by a factor 19 if the potential is stopped at the electrode band bottom, but by a factor 11 if it is stopped at the electron energy. Both choices leave the same forbidden region, whose exponent alone would raise $T$ by a factor 27. The difference lies in the prefactor, $T\exp(2\int\kappa\,dx)$ with the integral taken over the forbidden region, which drops from 3.84 to 2.65 and to 1.56 respectively.
- **Oxide band structure.** A two-band dispersion, $\kappa^2=2m_{ox}\phi(1-\phi/E_g)$ with $\phi=V_0-E$ and a gap $E_g=9$ eV, raises $T$ by a factor 101 if $m_{ox}$ stays at 0.4 and $m_{ox}(1-\phi/E_g)$ is used as the oxide mass in the matching (by 85 if 0.4 is used there). With $m_{ox}(1-\phi/E_g)$ in the matching, the peak height is still 4.00, but it moves to 12.06 eV, close to the Fermi level.
- **Mass and thickness.** Changing $m_{ox}$ from 0.4 to 0.5 multiplies $T$ by 0.061. Thinning the oxide by 0.2 nm multiplies it by 10.
- **Angle and temperature.** A transverse energy of 0.11 eV in the electrode (0.28 eV in the oxide, since the transverse wave vector is conserved) at fixed total energy reduces $T$ to 0.38 of its normal-incidence value. Averaging the normal-incidence $T$ over the thermal spread at 300 K raises it by 1.4%.

The larger factors act mainly through the exponent. The value of $T$ above is therefore uncertain by orders of magnitude as a prediction for a real oxide, even though $C$ is precise within the model. $C$ itself rests on the continuity of $\psi'/m$, which follows from the form of the kinetic energy assumed in the problem and is not guaranteed at a real metal/oxide interface. If $\psi'/\psi$ is taken continuous instead, the bound of four remains, but the peak moves to $k=\kappa$ (4.34 eV) and $C$ at the Fermi level falls from 3.84 to 1.39. These factors should not simply be multiplied together, since the effects alter the same barrier. Traps, phonons and the disorder of an amorphous oxide are also absent, so the calculation concerns elastic tunnelling through an ideal uniform layer. It does not describe leakage through defects or the wear-out of the oxide.

If two electrodes are compared across the same oxide and with the same barrier height above the electron energy, the exponentials cancel in the ratio of the transmissions and only the prefactors remain. The two examples above have slightly different barriers, 3.2 and 3.0 eV, so their exponentials differ. For each example taken separately, replacing $C$ by one would underestimate the metal result by a factor 3.8 and overestimate the silicon-like one by a factor 4.4, within this model. The second figure is for silicon on both sides. With silicon on one side and the metal on the other, across a barrier 3.0 eV above the electron, the formula of part 3 gives $C_{LR}=0.92$, close to one. The remaining values are in the numerical output.

## Computed results

```
INPUT, rough Al/SiO2/Al-like values
Fermi energy above band bottom: 12.0 eV
barrier above Fermi level: 3.2 eV; V0 = 15.2 eV
masses: electrode 1.00, oxide 0.40 electron masses
oxide thickness: 2.0 nm
PREFACTOR T exp(2 kappa d) against energy
E =  2.0 eV: lattice 0.8620, formula 0.8620
E =  5.0 eV: lattice 2.1930, formula 2.1930
E =  9.0 eV: lattice 3.7185, formula 3.7185
E = 12.0 eV: lattice 3.8400, formula 3.8400
E = 14.0 eV: lattice 2.3253, formula 2.3253
MATCHED POINT
matched energy, rule: 10.857 eV; lattice peak: 10.857 eV
lattice peak height: 4.00000
matched energy minus Fermi energy: -1.143 eV
T at matched energy: 7.447e-12
energy where k = kappa: 4.343 eV; prefactor 1.902
FERMI LEVEL
k = 17.747 1/nm; kappa = 5.796 1/nm
k/m_el = 0.9391 a.u.; kappa/m_ox = 0.7668 a.u.
2 kappa d = 23.185; exp(-2 kappa d) = 8.530e-11
entry factor 2.4000; exit factor 1.6000
prefactor 3.8400; T = 3.276e-10
relative mesh shift, 800 to 1600 cells: -2.3e-04
relative shift of extrapolated T on doubling: -1.2e-08
THIN BARRIER, fixed oxide, electrode velocity varied
thickness 0.1 nm; exp(-2 kappa d) = 0.3137
peak at velocity ratio 1.0000; height 2.3177
bound 4/(1+q)^2 = 2.3177
SILICON-LIKE ELECTRODE, rough values
E = 0.1 eV, phi = 3.0 eV, mass 0.92
prefactor 0.2253; four divided by it 17.8
NEGLECTED EFFECTS at the Fermi level, T relative to the flat model
bias 1.0 V: factor 6.37; prefactor 3.591
field 5.0 MV/cm; rough breakdown field 10 MV/cm
image force (eps 2.15): factor 18.76; mid-oxide lowering 0.232 eV
image-force mesh shift, 2000 to 4000 cells: -1.4e-04
two-band oxide (gap 9 eV): factor 100.8; prefactor 3.9989
two-band matched energy 12.059 eV; height 4.0000
oxide mass 0.50 instead of 0.40: factor 0.0612
oxide thinner by 0.2 nm: factor 10.16
oblique, transverse energy 0.110 eV: factor 0.382
thermal average at 300 K: factor 1.0145
```
